\section*{Generalised Planck Emission Law and the Interband Gain Window}

\section{What dimensions and symmetry fix}

Let $r(E)$ be the number of photons emitted spontaneously per volume, time and photon energy $E$, and let $\alpha(E)$ be the net absorption coefficient of the same interband transitions. To leading order in the coupling to light, both are proportional to the transition strength, so their ratio does not contain it. This ratio has the dimension $1/(\text{length}^2\,\text{time}\,\text{energy})$. The one product of powers of $E$, $\hbar$ and $c$ with that dimension is $E^2/(\hbar^3c^2)$, hence
\begin{equation}
 r(E)=\frac{E^2}{\hbar^3c^2}\,\alpha(E)\,F ,
\end{equation}
with $F$ dimensionless.

Symmetry restricts $F$. Let conduction electrons and valence electrons have quasi-Fermi levels $\mu_c$ and $\mu_v$, a common temperature $T$, and splitting $\Delta\mu=\mu_c-\mu_v$. If conduction energies are counted from $\mu_c$ and valence energies from $\mu_v$, both occupations become the same Fermi function with zero chemical potential. A pair separated by $E$ then looks like an equilibrium pair separated by $E-\Delta\mu$. In equilibrium, balance with thermal radiation requires the Planck factor $1/(e^{E/kT}-1)$. The pumped material must therefore carry $1/(e^{(E-\Delta\mu)/kT}-1)$, while the factor $E^2$, which belongs to the light, is not shifted. The numerical constant and the power of the refractive index remain to be derived. The result is
\begin{equation}
 r(E)=\frac{n^2E^2}{\pi^2\hbar^3c^2}\,
 \frac{\alpha(E)}{e^{(E-\Delta\mu)/kT}-1}. \label{law}
\end{equation}

\section{Occupations and one photon mode}

The electron states are treated as independent, the medium as isotropic, and its background index $n(E)$ as real. SI units are used. A pair consists of a conduction state at $E_c$ and a valence state at $E_v=E_c-E$. Define
\begin{equation}
 x_c=\frac{E_c-\mu_c}{kT},\quad x_v=\frac{E_v-\mu_v}{kT},\quad
 x=x_c-x_v=\frac{E-\Delta\mu}{kT}.
\end{equation}
The occupations are $f_c=1/(e^{x_c}+1)$ and $f_v=1/(e^{x_v}+1)$, so $1-f_c=e^{x_c}f_c$ and $1-f_v=e^{x_v}f_v$. Therefore
\begin{equation}
 \frac{f_v(1-f_c)}{f_c(1-f_v)}=e^{x_c-x_v}=e^{x}. \label{ratio}
\end{equation}
Adding and subtracting $f_vf_c$ gives
\begin{equation}
 f_v-f_c=f_v(1-f_c)-f_c(1-f_v)=(e^x-1)f_c(1-f_v). \label{identity}
\end{equation}

Photon creation and annihilation operators have squared matrix elements $N+1$ and $N$ in a mode holding $N$ photons. With $W$ the rate for one photon and certain occupations, a pair emits at the rate $W(N+1)f_c(1-f_v)$ and absorbs at the rate $WNf_v(1-f_c)$. The part proportional to $N$ is a net loss $WN(f_v-f_c)$, which defines $\alpha$. The remainder, $Wf_c(1-f_v)$, is spontaneous emission. By (\ref{identity}) the two are related by $e^x-1$, which depends on $E$ but not on the particular pair. The relation thus survives summation over all pairs at $E$, including pairs from several valence bands.

If a mode exchanges photons with these pairs alone and the occupations are held fixed, its mean photon number obeys
\begin{equation}
 \frac{d\langle N\rangle}{dt}=W\left[f_c(1-f_v)-(f_v-f_c)\langle N\rangle\right].
\end{equation}
For $E>\Delta\mu$ it settles at $\langle N\rangle=1/(e^x-1)$. For $E<\Delta\mu$ the bracket is positive at every $\langle N\rangle\ge0$, and the number grows without limit until the occupations change.

\section{Absolute rates}

The interaction is $(e/m_0)\mathbf A\cdot\mathbf p$, with $m_0$ the free-electron mass. Let $A_0$ multiply the annihilation and creation terms of a mode of frequency $\omega$ in volume $V$. A classical wave with $N$ photons then has electric amplitude $\mathcal E=2\omega A_0\sqrt N$ and magnetic amplitude $n\mathcal E/c$. Its mean energy density in a dispersive medium is
\begin{equation}
 u=\frac{\varepsilon_0\mathcal E^2}{4}
 \left[\frac{d(\omega n^2)}{d\omega}+n^2\right]
 =\frac{\varepsilon_0 n n_g\mathcal E^2}{2},\qquad
 n_g=n+E\frac{dn}{dE}.
\end{equation}
The second form follows from $d(\omega n^2)/d\omega+n^2=2n^2+2n\omega\,dn/d\omega$. Setting $uV=N\hbar\omega$ gives
\begin{equation}
 A_0^2=\frac{\hbar}{2\varepsilon_0nn_g\omega V}. \label{field}
\end{equation}

Let $M^2$ be the squared momentum matrix element along the polarisation, averaged over directions. Define the pair sum
\begin{equation}
 S(E)=\frac1V\sum_{\rm pairs}M^2(f_v-f_c)\,\delta(E_c-E_v-E).
\end{equation}
Fermi's golden rule and (\ref{field}), with $\omega=E/\hbar$, give the loss rate per photon
\begin{equation}
 \Gamma=\frac{2\pi}{\hbar}\frac{e^2}{m_0^2}A_0^2VS
 =\frac{\pi e^2\hbar}{\varepsilon_0nn_gm_0^2E}\,S .
\end{equation}
Photons travel at the group velocity $c/n_g$, so the loss per length is
\begin{equation}
 \alpha=\frac{n_g}{c}\Gamma=\frac{\pi e^2\hbar}{\varepsilon_0ncm_0^2E}\,S(E). \label{alpha}
\end{equation}

The wavenumber of light is $q=nE/(\hbar c)$. Two polarisations and one state per $(2\pi)^3/V$ give $q^3/(3\pi^2)$ modes per volume below $E$. Differentiation with $dq/dE=n_g/(\hbar c)$ yields the mode density
\begin{equation}
 g(E)=\frac{q^2}{\pi^2}\frac{dq}{dE}=\frac{n^2n_gE^2}{\pi^2\hbar^3c^3}.
\end{equation}
By (\ref{identity}) each mode receives spontaneous photons at the rate $\Gamma/(e^x-1)$. Hence
\begin{equation}
 r=g\,\frac{\Gamma}{e^x-1}=g\,\frac{c}{n_g}\frac{\alpha}{e^x-1},
\end{equation}
which is (\ref{law}); the group index has cancelled.

For one pair with its conduction state full and valence state empty, the same factors give the decay rate
\begin{equation}
 A=gV\frac{2\pi}{\hbar}\frac{e^2}{m_0^2}A_0^2M^2
 =\frac{ne^2EM^2}{\pi\varepsilon_0m_0^2\hbar^2c^3}.
\end{equation}

\section{The gain window and other limits}

Spontaneous emission cannot be negative. Where $r>0$, equation (\ref{law}) forces $\alpha$ and $E-\Delta\mu$ to have the same sign. A photon energy below $\Delta\mu$ is not sufficient for gain, because transitions must also exist. With a sharp gap $E_g$ the gain window is
\begin{equation}
 E_g<E<\Delta\mu, \qquad\text{which requires}\qquad \Delta\mu>E_g .
\end{equation}
Below $E_g$ this model has neither interband gain nor absorption.

At $E=\Delta\mu$ stimulated emission cancels absorption, but spontaneous emission persists. Expanding $\alpha\simeq(E-\Delta\mu)\,d\alpha/dE$ and $e^x-1\simeq(E-\Delta\mu)/kT$ gives
\begin{equation}
 r(\Delta\mu)=\frac{n^2E^2}{\pi^2\hbar^3c^2}\,kT\frac{d\alpha}{dE}\bigg|_{E=\Delta\mu}.
 \label{limit}
\end{equation}
Near this point both $f_v-f_c$ and $e^x-1$ lose digits by cancellation, so evaluating only the second one accurately does not help. By (\ref{identity}), an implementation can avoid both differences: it replaces $f_v-f_c$ by $f_c(1-f_v)$ in the pair sum for $\alpha$ and omits the denominator $e^x-1$.

For $\Delta\mu=0$ the law returns to thermal emission. For $x\gg1$ it becomes $r\propto E^2n^2\alpha e^{-(E-\Delta\mu)/kT}$. After division by $n^2E^2\alpha$, the logarithmic slope gives $T$. For complete inversion, $f_c\to1$ and $f_v\to0$, $\alpha$ tends to minus the unpumped absorption $\alpha_0$, the denominator tends to $-1$, and $r\to n^2E^2\alpha_0/(\pi^2\hbar^3c^2)$.

With different carrier temperatures $T_c$ and $T_v$, the exponent in (\ref{ratio}) becomes $(E_c-\mu_c)/kT_c-(E_v-\mu_v)/kT_v$. It depends on how $E$ is divided between the bands, and the universal factor is lost.

\section{Light leaving a film}

Consider a uniform film of thickness $d$, with no light entering at the back. Isotropic emission contributes $r/4\pi$ per solid angle, so the photon radiance along the normal obeys
\begin{equation}
 \frac{dL_{\rm in}}{dz}=-\alpha L_{\rm in}+\frac{r}{4\pi}.
\end{equation}
Multiplication by $e^{\alpha z}$ and integration from $L_{\rm in}(0)=0$ give $L_{\rm in}(d)=(r/4\pi\alpha)(1-e^{-\alpha d})$. Near the normal, Snell's law makes the solid angle in air $n^2$ times that inside, so a perfectly antireflecting surface gives $L=L_{\rm in}/n^2$. Inserting (\ref{law}) and $h=2\pi\hbar$,
\begin{equation}
 L=\frac{2E^2}{h^3c^2}\,\frac{a}{e^{(E-\Delta\mu)/kT}-1},
 \qquad a=1-e^{-\alpha d}. \label{radiance}
\end{equation}
In the gain window numerator and denominator are both negative, and $L$ is positive. For $|\alpha|d\ll1$ it reduces to $rd/(4\pi n^2)$.

If $L$, $a$ and $T$ are measured, (\ref{radiance}) can be solved for the splitting:
\begin{equation}
 \Delta\mu=E-kT\ln\left(1+\frac{2E^2a}{h^3c^2L}\right),\qquad
 \frac{\partial\Delta\mu}{\partial\ln L}=kT(1-e^{-x}).
\end{equation}
The derivative follows because the fraction inside the logarithm equals $e^x-1$. At 50 meV above $\Delta\mu$ and 300 K, it is about 22 meV. A radiance calibration 10\% too high then raises the inferred $\Delta\mu$ by about 2 meV.

\section{Worked example: a pumped GaAs-like layer}

The layer is 200 nm thick, at 300 K ($kT=25.85$ meV), with $n_e=2\times10^{18}$ cm$^{-3}$ electrons and as many holes. Rough parameters are $E_g=1.42$ eV, electron mass $0.067m_0$, heavy- and light-hole masses $0.50m_0$ and $0.08m_0$, and index 3.60 at the gap, rising by 0.50 per eV.

The bands are parabolic and transitions conserve wavevector $k$. For each hole band, with reduced mass $m_r$, $E-E_g=\hbar^2k^2/2m_r$. Counting two spins, the pair density is
\begin{equation}
 \rho=\frac{k^2}{\pi^2}\frac{dk}{dE}
 =\frac{1}{2\pi^2}\left(\frac{2m_r}{\hbar^2}\right)^{3/2}\sqrt{E-E_g},
\end{equation}
and $S=M^2\sum\rho\,(f_v-f_c)$. If $P$ is the momentum element between the $s$-like conduction state and one $p$-like valence orbital, and $E_P=2P^2/m_0$, each heavy- or light-hole state has total squared strength $P^2$ over three directions. Thus $M^2=P^2/3=m_0E_P/6$, with $E_P=25$ eV.

Requiring $\int(k^2/\pi^2)f\,dk$ to equal the density, summed over both bands for holes, places the electron level 79.06 meV above its band edge. The hole level is 38.19 meV outside the valence band, in the gap. Hence
\begin{equation}
 \Delta\mu=1420+79.06-38.19=1460.9\ \text{meV},
\end{equation}
or 848.7 nm. The gain window is 40.9 meV wide, and the peak gain is 309 cm$^{-1}$ at 1.435 eV. The splitting reaches the gap at $1.23\times10^{18}$ cm$^{-3}$. At $5\times10^{17}$ cm$^{-3}$ it is 1.358 eV, and there is no gain.

At 1.440 eV, inside the window, $n=3.61$ and
\begin{equation}
 \frac{n^2E^2}{\pi^2\hbar^3c^2}=1.068\times10^{25}\ \text{cm}^{-2}\,\text{s}^{-1}\,\text{eV}^{-1}.
\end{equation}
With $\alpha=-297.1$ cm$^{-1}$ and Planck factor $-1.8053$,
\begin{equation}
 r=1.068\times10^{25}\times297.1\times1.8053
 =5.73\times10^{27}\ \text{cm}^{-3}\,\text{s}^{-1}\,\text{eV}^{-1}.
\end{equation}
At 1.511 eV, $\alpha=2327$ cm$^{-1}$ and the factor is 0.1690, giving $4.72\times10^{27}$ in the same unit. At the splitting itself, $d\alpha/dE=23.48$ cm$^{-1}$/meV and (\ref{limit}) gives $6.71\times10^{27}$. Emission passes smoothly through the energy at which absorption changes sign. The corresponding radiances in air at 1.440 and 1.511 eV are $7.02\times10^{20}$ and $5.52\times10^{20}$ cm$^{-2}$ s$^{-1}$ sr$^{-1}$ eV$^{-1}$.

The integrated emission $R=7.20\times10^{26}$ cm$^{-3}$ s$^{-1}$ gives a radiative lifetime $n_e/R=2.78$ ns. A single full--empty pair decays in $1/A=0.532$ ns. The layer is slower because an electron needs a hole at its own $k$: treating $A$ as constant, the ratio $0.532/2.78=0.19$ is approximately the hole occupation, summed over both bands and averaged over the electrons.

Two tests address the absolute scale. In the first, the Schr\"odinger equation was integrated for the pairs of both hole bands under a weak classical pulse lasting 2 ps, with a squared-sine envelope. Net photons taken up per incident photon and length gave $-296.3$ and 2326.7 cm$^{-1}$ at the two energies, against $-297.1$ and 2327.1 from (\ref{alpha}). In the second, one excited pair was coupled through (\ref{field}) to 801 discrete modes spaced by $\hbar A/2$. Its survival probability after $1/A$ was 0.3685, against $e^{-1}=0.3679$. Because coupling and mode spacing are built from (\ref{field}) and $g(E)$, this second test confirms the golden rule and the expression for $A$, not those two inputs.

\section{Real layers and the size of what is neglected}

The largest energy correction estimated here is gap shrinkage by carrier interactions, 51 meV. This estimate adds screened exchange to the energy gained when carriers repel like charges from their surroundings, using static screening and unit band overlaps. If the shift is rigid at fixed density, $E_g$ and $\Delta\mu$ fall together: the window keeps its width, but the wavelength at $\Delta\mu$ moves from 849 to about 879 nm. Static screening tends to overestimate the shift: its larger part, 42 meV from the repulsion of like charges, drops to 21--27 meV in a plasmon-pole treatment, and standard fitted formulas give a total of about 29--40 meV at this density, or 866--873 nm.

Electron--hole attraction changes the absolute gain. For heavy-hole pairs the unscreened contact enhancement at the gain peak is 3.65. The heavy-hole exciton radius is 4.4 screening lengths, yet static screening lowers the factor only to about 2.2, and weighting the intermediate pair states by $f_v-f_c$ lowers it to about 1.6. The unscreened value should therefore not be applied as a correction, but the enhancement remains sizeable. It does show that 309 cm$^{-1}$ is a model value, not a prediction for a device. A common factor in $M^2$ multiplies $r$ and $\alpha$ alike and leaves (\ref{law}) unchanged.

The smaller corrections differ in kind. Some change $\Delta\mu$, some displace the zero of absorption from it, and one is an artefact of a common approximation:
\begin{itemize}
\item Electrons at 330 K with holes at 300 K, at fixed density, lower $\Delta\mu$ by 1.7 meV and put the zero a further 4.5 meV below this new $\Delta\mu$. The pairs there have conduction states below $\mu_c$; heating the electrons lowers $f_c$ in such states relative to $f_v$, so absorption remains at $E=\Delta\mu$.
\item Smearing $\alpha$ with a hyperbolic-secant line of 5 meV width parameter moves the zero down by 1.2 meV. This shift is an artefact: smearing $\alpha$ directly breaks detailed balance. If $r$ is smeared instead and $\alpha$ is then obtained from (\ref{law}), the zero stays at $\Delta\mu$.
\item Nonparabolicity lowers a conduction state at the electron level by about 3.8 meV to first order in a two-band estimate (3.5 meV from the full two-band dispersion). It also raises the density of states, so at fixed density $\Delta\mu$ falls by about 6 meV in the same model, which narrows the gain window to about 35 meV. By (\ref{identity}) the zero of $\alpha$ still lies at $\Delta\mu$.
\item Free-carrier absorption is 2.1 cm$^{-1}$ in a Drude estimate for electrons and heavy holes with a rough scattering time of 0.1 ps. Divided by the slope 23.48 cm$^{-1}$/meV, it moves the zero of total absorption down by 0.09 meV. Transitions between valence bands are not included. Commonly used empirical cross sections for GaAs, about $3\times10^{-18}$ cm$^2$ per electron and $7\times10^{-18}$ cm$^2$ per hole, give about 20 cm$^{-1}$ and a shift of about 0.9 meV.
\end{itemize}
Free-carrier absorption must not be inserted in (\ref{law}). Its initial and final states share one quasi-Fermi level, so $\Delta\mu$ cancels from their occupation ratio.

A bare surface also breaks the assumption of perfect antireflection. For $n=3.61$ the normal reflectance is $[(n-1)/(n+1)]^2=0.32$, so the directly transmitted radiance is 0.68 of (\ref{radiance}), before repeated reflections and interference are included. In a layer as thin as this one, with two bare faces, these can change the radiance by more than the reflectance itself does, and the change depends on the exact thickness. The numerical output that follows lists the remaining intermediate values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature: 300 K; kT: 25.85 meV
gap: 1.420 eV; Kane energy: 25.0 eV
electron mass: 0.067 m0
hole masses: 0.50, 0.08 m0
index at gap: 3.60; group index: 4.31
index slope: 0.50 per eV
static dielectric constant: 12.9
carrier density, each kind: 2.00e+18 cm^-3
layer thickness: 200 nm
electron level above band edge: 79.06 meV
hole level into valence band: -38.19 meV
splitting: 1.4609 eV = 848.7 nm
gain window above gap: 40.87 meV
density where splitting = gap: 1.226e+18 cm^-3
splitting at 5e17 cm^-3: 1.3585 eV
peak gain: 309.1 cm^-1
peak gain photon energy: 1.4352 eV
gain side: photon energy 1.4400 eV
  alpha, formula: -297.1 cm^-1
  alpha, pulse simulation: -296.3 cm^-1
  Bose factor: -1.8053
  emission: 5.730e+27 /(cm^3 s eV)
  air radiance: 7.019e+20 /(cm^2 s sr eV)
loss side: photon energy 1.5109 eV
  alpha, formula: 2327.1 cm^-1
  alpha, pulse simulation: 2326.7 cm^-1
  Bose factor: 0.1690
  emission: 4.716e+27 /(cm^3 s eV)
  air radiance: 5.518e+20 /(cm^2 s sr eV)
emission at splitting: 6.714e+27 /(cm^3 s eV)
alpha slope at splitting: 23.48 cm^-1/meV
total emission: 7.195e+26 /(cm^3 s)
radiative lifetime n/R: 2.78 ns
one-pair decay time: 0.532 ns
pair survival after that time: 0.3685 (1/e = 0.3679)
mode-count relative error: -1.7e-03
mode 10 meV above splitting: 2.1174 photons
  Bose prediction: 2.1174 photons
neglected effects, estimates:
  gap shrinkage, static screening: 51.0 meV
  unscreened Coulomb factor at peak: 3.65
  exciton radius / screening length: 4.40
  nonparabolic shift at electron level: 3.83 meV
  zero shift, 5 meV sech broadening: -1.22 meV
  zero minus splitting, 330 K electrons: -4.53 meV
  free-carrier loss, tau 0.1 ps: 2.10 cm^-1
\end{verbatim}
